# Wannier interpolation of electron-phonon coupling, tested on a model chain: verification in Python

```python
# Result under test (Hartree atomic units, 1D chain of period a):
#   forward  g(Re,Rp) = 1/(Nk Nq) sum_kq exp[-i(k Re+q Rp)] U^+(k+q) g(k,q) U(k)
#            = <w_m0| dV/du_(Rp,atom) |w_n,Re>, summed over supercell images
#   inverse  gW(k,q) = sum exp[i(k Re+q Rp)] g(Re,Rp)/(de dp), Wigner-Seitz images
#            g_mn,nu = sum_atom e_atom,nu/sqrt(2 M w) [V^+(k+q) gW V(k)]_mn
# g(k,q)=<psi_m,k+q| sum_R exp(iqR) dV/du_R |psi_nk>; U: Bloch->Wannier rotation;
# V: eigenvectors of interpolated H; e,w: phonon vectors, frequencies; d: image count.
# Channels: 0,1 = Gaussian rigid ions A,B; 2 = long-range Lorentzian term on atom A.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(1)
a, sig, s_trial = 6.0, 0.6, 0.8
tau, V0 = np.array([0.0, 2.4]), np.array([1.5, 1.2])
mass_u = np.array([20.0, 30.0])
M = mass_u * sc.atomic_mass / sc.m_e
K1, K2, lam, d_lor = 0.10, 0.05, 1.0, 2.0
meV = sc.physical_constants['Hartree energy in eV'][0] * 1e3
b = 2 * np.pi / a
G = b * np.arange(-24, 25)
dG = G[:, None] - G[None, :]

def vhat(Q, c):
    if c == 2:
        return np.pi * lam * np.exp(-np.abs(Q) * d_lor)
    return -V0[c] * sig * np.sqrt(2 * np.pi) * np.exp(-0.5 * (sig * Q) ** 2)

def states(k, pos=tau):
    H = np.diag(0.5 * (k + G) ** 2) + sum(vhat(dG, c) * np.exp(-1j * dG * pos[c]) for c in (0, 1)) / a
    e, c = np.linalg.eigh(H)
    c = c[:, :2] * np.exp(2j * np.pi * rng.random(2))      # arbitrary Bloch phases
    K = (k + G)[:, None]
    trial = np.exp(-0.5 * (s_trial * K) ** 2 - 1j * K * pos[None, :])
    X, _, Y = np.linalg.svd(c.conj().T @ trial)
    return dict(k=k, e=e[:3], c=c, U=X @ Y)

def g_bloch(f, i):
    Q = f['k'] - i['k'] + dG
    return np.array([f['c'].conj().T @ (-1j * Q * vhat(Q, c) * np.exp(-1j * Q * tau[c % 2]) / a) @ i['c']
                     for c in range(3)])

def dyn(q):
    off = -(K1 + K2 * np.exp(-1j * q * a)) / np.sqrt(M[0] * M[1])
    return np.array([[(K1 + K2) / M[0], off], [np.conj(off), (K1 + K2) / M[1]]])

def phases(N):
    return np.exp(-2j * np.pi * np.outer(np.arange(N), np.arange(N)) / N) / N

def forward(gkq):
    return np.einsum('ai,bj,ijcmn->abcmn', phases(gkq.shape[0]), phases(gkq.shape[1]), gkq, optimize=True)

def ws(N):
    R = np.arange(-(N // 2), N // 2 + 1)
    w = np.ones(N + 1)
    w[0] = w[-1] = 0.5
    return R, w

def inverse(gR, k, q, images=None):
    N = gR.shape[0]
    R, w = images if images else ws(N)
    return np.einsum('a,b,abcmn->cmn', w * np.exp(1j * k * R * a), w * np.exp(1j * q * R * a),
                     gR[np.ix_(R % N, R % N)], optimize=True)

def eig_interp(XR, k):
    N = XR.shape[0]
    R, w = ws(N)
    e, v = np.linalg.eigh(np.einsum('a,amn->mn', w * np.exp(1j * k * R * a), XR[R % N]))
    return e, v * np.exp(-1j * np.angle(v[0]))

def coarse(N):
    S = [states(b * i / N) for i in range(N)]
    gB = np.array([[g_bloch(S[(i + j) % N], S[i]) for j in range(N)] for i in range(N)])
    gW = np.array([[S[(i + j) % N]['U'].conj().T @ gB[i, j] @ S[i]['U'] for j in range(N)] for i in range(N)])
    HW = np.array([s['U'].conj().T @ np.diag(s['e'][:2]) @ s['U'] for s in S])
    return dict(S=S, gB=gB, gW=gW, gR=forward(gW), HR=np.einsum('ai,imn->amn', phases(N), HW),
                DR=np.einsum('ai,imn->amn', phases(N), np.array([dyn(s['k']) for s in S])))

def to_modes(g, w2, e):
    return np.einsum('cv,cmn->vmn', e / np.sqrt(2 * M[:, None] * np.sqrt(w2)[None, :]), g[:2])

def interp_modes(D, k, q):
    Vi, Vf = eig_interp(D['HR'], k)[1], eig_interp(D['HR'], k + q)[1]
    return to_modes(Vf.conj().T @ inverse(D['gR'], k, q) @ Vi, *eig_interp(D['DR'], q))

def direct(k, q):
    i, f = states(k), states(k + q)
    gB = g_bloch(f, i)
    return dict(k=k, q=q, i=i, f=f, gB=gB, gW=f['U'].conj().T @ gB @ i['U'],
                gm=to_modes(gB, *np.linalg.eigh(dyn(q))))

data = {N: coarse(N) for N in (4, 8, 12, 16, 24, 40)}
print(f"a={a} bohr, tau={tau} bohr, depths={V0} Ha, sigma={sig} bohr, trial width={s_trial} bohr")
print(f"masses={mass_u} u = {M.round(1)} m_e, K1={K1}, K2={K2} Ha/bohr^2, plane waves={len(G)}")
print(f"Lorentzian: strength={lam} Ha bohr, width={d_lor} bohr; 1 Ha={meV:.1f} meV")

# real-space Wannier functions and quadrature on the 12-cell supercell
N, per = 12, 96
D, L, dx = data[N], N * a, a / per
x = np.arange(N * per) * dx
psiW = np.array([(np.exp(1j * np.outer(x, s['k'] + G)) @ s['c'] @ s['U']).T for s in D['S']]) / np.sqrt(L)
w = np.einsum('ai,inx->anx', phases(N) * np.sqrt(N), psiW)
flat = w.reshape(2 * N, -1)
assert np.abs(flat.conj() @ flat.T * dx - np.eye(2 * N)).max() < 1e-9
assert np.abs(w[5] - np.roll(w[0], 5 * per, axis=1)).max() < 1e-9
dist = (x[None, None, :] - a * np.arange(N)[:, None, None] - tau[None, :, None] + L / 2) % L - L / 2
dV = -V0[None, :, None] * dist / sig ** 2 * np.exp(-0.5 * (dist / sig) ** 2)
gq = np.einsum('mx,pcx,enx->epcmn', w[0].conj(), dV, w, optimize=True) * dx
e1 = np.abs(D['gR'][:, :, :2] - gq).max()
e2 = np.abs(forward(D['gW'][:, ::3])[:, :, :2] - gq.reshape(12, 3, 4, 2, 2, 2).sum(1)).max()
e3 = np.abs(data[4]['gR'][:, :, :2] - gq.reshape(3, 4, 3, 4, 2, 2, 2).sum((0, 2))).max()
alias = np.abs(data[4]['gR'][0, 0, :2] - gq[0, 0]).max()
assert max(e1, e2, e3) < 1e-9 and alias > 1e-6
e4 = max(np.abs(D['gR'][e, p].conj() - D['gR'][-e % N, (p - e) % N].transpose(0, 2, 1)).max()
         for e in range(N) for p in range(N))
assert e4 < 1e-9 and np.abs(gq.imag).max() < 1e-9
xc = (x + L / 2) % L - L / 2
print("Wannier centres (bohr):", (np.abs(w[0]) ** 2 @ xc * dx).round(4))
print(f"transform vs quadrature (Ha/bohr): 12x12 {e1:.1e}, 12x4 folded {e2:.1e}, 4x4 folded {e3:.1e}")
print(f"aliasing in g(0,0) on 4x4 grid {alias:.2e} Ha/bohr; hermiticity residual {e4:.1e} Ha/bohr")

# phonon phase convention against the explicit supercell force-constant matrix
C = np.zeros((2 * N, 2 * N))
for p in range(N):
    for i, j, K in ((2 * p, 2 * p + 1, K1), (2 * p + 1, (2 * p + 2) % (2 * N), K2)):
        C[i, i] += K; C[j, j] += K; C[i, j] -= K; C[j, i] -= K
w2, ev = eig_interp(data[4]['DR'], b * 5 / 12)
for v in range(2):
    u = (np.exp(1j * b * 5 / 12 * a * np.arange(N))[:, None] * (ev[:, v] / np.sqrt(M))[None, :]).ravel()
    assert np.abs(C @ u - w2[v] * np.tile(M, N) * u).max() < 1e-10 * np.abs(C @ u).max()

# off-grid interpolation against direct plane-wave couplings
pts = [direct(b * k, b * q) for k in (0.037, 0.17, 0.43, 0.71) for q in (0.013, 0.055, 0.29, 0.52, 0.83)]
scale = max(np.abs(P['gW'][:2]).max() for P in pts)
mscale = max(np.abs(P['gm']).max() for P in pts)
def long_model(q):
    Q = (q + G)[:, None]
    return np.diag((-1j * Q * vhat(Q, 2) * np.exp(1j * Q * (tau - tau[0])[None, :])).sum(0) / a)
eS, eL, eC, eM, eE = {}, {}, {}, {}, {}
print(f"off-grid scales: max|gW|={scale:.4f} Ha/bohr, max|g_mode|={mscale:.4e} Ha")
for n in (4, 8, 12, 16, 24):
    Dn = data[n]
    dif = np.array([np.abs(inverse(Dn['gR'], P['k'], P['q']) - P['gW']) for P in pts])
    eS[n], eL[n] = dif[:, :2].max(), dif[:, 2].max()
    rem = forward(Dn['gW'][:, :, 2:] - np.array([long_model(b * j / n) for j in range(n)])[None, :, None])
    eC[n] = max(np.abs(inverse(rem, P['k'], P['q'])[0] + long_model(P['q']) - P['gW'][2]).max() for P in pts)
    eM[n] = max(np.abs(np.abs(interp_modes(Dn, P['k'], P['q'])) - np.abs(P['gm'])).max() for P in pts)
    eE[n] = max(np.abs(eig_interp(Dn['HR'], P['k'])[0] - P['i']['e'][:2]).max() for P in pts)
    print(f"N={n:2d} err gW short {eS[n]:.2e}, long {eL[n]:.2e}, long subtracted {eC[n]:.2e} Ha/bohr;"
          f" |g_mode| {eM[n]:.2e}, bands {eE[n]:.2e} Ha")
assert eS[16] < 1e-3 * scale and eS[24] < 0.02 * eS[12] and eS[12] < 0.1 * eS[4]
assert eM[24] < 1e-4 * mscale and eE[24] < 1e-5
assert eL[24] > 0.05 * eL[12] and eL[24] > 10 * eS[24] and eC[24] < eL[24] / 5

# wrong images, wrong weights, wrong gauge
naive = (np.arange(N), np.ones(N))
for im in (None, naive):
    assert np.abs(inverse(D['gR'], b * 7 / N, b * 9 / N, im) - D['gW'][7, 9]).max() < 1e-10
e_naive = max(np.abs(inverse(D['gR'], P['k'], P['q'], naive) - P['gW'])[:2].max() for P in pts)
e_wgt = np.abs(inverse(data[4]['gR'], b / 4, b / 2, (ws(4)[0], np.ones(5))) - data[4]['gW'][1, 2])[:2].max()
raw = forward(D['gB'])
e_raw = max(np.abs(np.abs(inverse(raw, P['k'], P['q'])) - np.abs(P['gB']))[:2].max() for P in pts)
t_raw, t_smooth = np.abs(raw[6, :, :2]).max(), np.abs(D['gR'][6, :, :2]).max()
assert e_naive > 20 * eS[12] and e_naive > 0.02 * scale and e_wgt > 1e-4
assert e_raw > 0.1 * scale and t_raw > 10 * t_smooth
print(f"N=12 off-grid error, images 0..N-1: {e_naive:.3f}; random gauge: {e_raw:.3f} Ha/bohr")
print(f"N=12 max|g(Re=6,Rp)|: random gauge {t_raw:.2e}, smooth gauge {t_smooth:.2e} Ha/bohr")
print(f"N=4 on-grid error without 1/d weights: {e_wgt:.2e} Ha/bohr")

# decay rates against the complex-k branch point from the band discriminant
sites = (a * np.arange(-1, 3)[:, None] + tau[None, :])
def disc(E):
    def rhs(t, y):
        f = 2 * (-(V0 * np.exp(-0.5 * ((t - sites) / sig) ** 2)).sum() - E)
        return [y[1], f * y[0], y[3], f * y[2]]
    y = solve_ivp(rhs, (0, a), [1, 0, 0, 1], method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1]
    return 0.5 * (y[0] + y[3])
e0 = data[4]['S'][0]['e']
assert abs(disc(e0[1]) - 1) < 1e-6 and abs(disc(e0[2]) - 1) < 1e-6
opt = minimize_scalar(lambda E: -disc(E), bounds=(e0[1], e0[2]), method='bounded')
ka = np.arccosh(-opt.fun)
nrm = lambda e, p: np.linalg.norm(data[24]['gR'][e, p, :2])
r_far = np.log(nrm(4, 4) / nrm(9, 9)) / 5
r_d, r_0 = np.log(nrm(2, 2) / nrm(5, 5)) / 3, np.log(nrm(0, 2) / nrm(0, 5)) / 3
assert 0.9 < r_far / ka < 1.35 and 1.5 < r_0 / r_d < 2.5
g5, g10 = data[40]['gR'][0, 5, 2, 0, 0].real, data[40]['gR'][0, 10, 2, 0, 0].real
power = np.log2(g5 / g10)
assert abs(power - 3) < 0.2
print(f"bands at k=0: {e0.round(5)} Ha; max discriminant {-opt.fun:.4f} at E={opt.x:.4f} Ha; kappa*a={ka:.4f}")
print(f"decay per cell: g(R,R) R=4..9 {r_far:.3f}; R=2..5: g(R,R) {r_d:.3f}, g(0,R) {r_0:.3f}")
print(f"long-range g_AA(0,5)={g5:.3e}, g_AA(0,10)={g10:.3e} Ha/bohr, power {power:.3f}")

# q=0: finite-difference band shifts and translation sum rule
k, q, h = 0.17 * b, 0.29 * b, 1e-4
V = eig_interp(data[40]['HR'], k)[1]
g0 = V.conj().T @ inverse(data[40]['gR'], k, 0.0) @ V
for c in (0, 1):
    sh = h * np.eye(2)[c]
    fd = (states(k, tau + sh)['e'] - states(k, tau - sh)['e'])[:2] / (2 * h)
    assert np.abs(fd - np.diag(g0[c])).max() < 1e-6
    print(f"q=0 atom {'AB'[c]}: g_nn={np.diag(g0[c]).real.round(6)}, d eps/d tau={fd.round(6)} Ha/bohr")
s = states(k)
rule = np.abs((s['e'][:2, None] - s['e'][None, :2]) * (s['c'].conj().T @ ((k + G)[:, None] * s['c'])))
assert np.abs(np.abs(g0[0] + g0[1]) - rule).max() < 1e-6
print(f"sum rule: |sum g_12|={abs((g0[0] + g0[1])[0, 1]):.6f}, |(e1-e2)p12|={rule[0, 1]:.6f} Ha/bohr")

# worked example
fr = lambda m: ' '.join(f"{z.real:+.5f}" for z in np.ravel(m))
fc = lambda m: ' '.join(f"{z.real:+.4f}{z.imag:+.4f}i" for z in np.ravel(m))
D8, P = data[8], direct(k, q)
print("worked example: 8x8 grid, k=0.17, q=0.29 (2pi/a); matrices in order 11 12 21 22")
for R in (0, 1, 2):
    print(f"H(R={R}) Ha: {fr(D8['HR'][R])}")
for e, p in ((0, 0), (1, 0), (1, 1), (0, 1), (0, -1), (2, 2), (4, 4)):
    print(f"g({e},{p}) Ha/bohr A: {fr(D8['gR'][e, p, 0])} | B: {fr(D8['gR'][e, p, 1])}")
gWi = inverse(D8['gR'], k, q)
(ei, Vi), (ef, Vf), (w2, ev) = eig_interp(D8['HR'], k), eig_interp(D8['HR'], k + q), eig_interp(D8['DR'], q)
for c in (0, 1):
    print(f"gW {'AB'[c]} interp Ha/bohr: {fc(gWi[c])}")
    print(f"gW {'AB'[c]} direct Ha/bohr: {fc(P['gW'][c])}")
print(f"eps(k) Ha interp {fr(ei)}, direct {fr(P['i']['e'][:2])}")
print(f"eps(k+q) Ha interp {fr(ef)}, direct {fr(P['f']['e'][:2])}")
print("V(k):", fc(Vi))
print("V(k+q):", fc(Vf))
for c in (0, 1):
    print(f"band basis {'AB'[c]} Ha/bohr: {fc(Vf.conj().T @ gWi[c] @ Vi)}")
print(f"omega Ha: {np.sqrt(w2[0]):.5e} {np.sqrt(w2[1]):.5e}; e (rows atom, columns mode): {fc(ev)}")
print("1/sqrt(2 M omega) bohr (rows atom):", fr(1 / np.sqrt(2 * np.outer(M, np.sqrt(w2)))))
gi = np.abs(interp_modes(D8, k, q))
assert np.abs(gi - np.abs(P['gm'])).max() < 0.03 * np.abs(P['gm']).max()
for v, name in enumerate(('acoustic', 'optical')):
    print(f"|g| {name} 1e-3 Ha interp: {fr(1e3 * gi[v])}; direct: {fr(1e3 * np.abs(P['gm'][v]))}")
    print(f"|g| {name} meV interp: {(meV * gi[v]).ravel().round(2)}; direct: {(meV * np.abs(P['gm'][v])).ravel().round(2)}")
print(f"largest deviation of |g| on 8x8 grid: {np.abs(gi - np.abs(P['gm'])).max():.2e} Ha")
print("verified")
```

Printed output:

```
a=6.0 bohr, tau=[0.  2.4] bohr, depths=[1.5 1.2] Ha, sigma=0.6 bohr, trial width=0.8 bohr
masses=[20. 30.] u = [36457.8 54686.7] m_e, K1=0.1, K2=0.05 Ha/bohr^2, plane waves=49
Lorentzian: strength=1.0 Ha bohr, width=2.0 bohr; 1 Ha=27211.4 meV
Wannier centres (bohr): [-0.0322  2.4156]
transform vs quadrature (Ha/bohr): 12x12 4.6e-15, 12x4 folded 4.6e-15, 4x4 folded 4.1e-15
aliasing in g(0,0) on 4x4 grid 4.26e-05 Ha/bohr; hermiticity residual 4.0e-16 Ha/bohr
off-grid scales: max|gW|=0.2360 Ha/bohr, max|g_mode|=4.0977e-02 Ha
N= 4 err gW short 6.42e-03, long 7.26e-03, long subtracted 1.25e-03 Ha/bohr; |g_mode| 8.41e-04, bands 2.61e-04 Ha
N= 8 err gW short 1.38e-04, long 1.50e-03, long subtracted 5.21e-05 Ha/bohr; |g_mode| 1.79e-05, bands 5.61e-06 Ha
N=12 err gW short 3.68e-06, long 4.60e-04, long subtracted 4.22e-06 Ha/bohr; |g_mode| 5.98e-07, bands 1.14e-07 Ha
N=16 err gW short 1.08e-07, long 3.01e-04, long subtracted 1.02e-06 Ha/bohr; |g_mode| 2.42e-08, bands 2.64e-09 Ha
N=24 err gW short 6.63e-11, long 1.52e-04, long subtracted 2.51e-07 Ha/bohr; |g_mode| 2.64e-11, bands 6.31e-13 Ha
N=12 off-grid error, images 0..N-1: 0.124; random gauge: 0.142 Ha/bohr
N=12 max|g(Re=6,Rp)|: random gauge 2.56e-02, smooth gauge 9.81e-07 Ha/bohr
N=4 on-grid error without 1/d weights: 8.17e-03 Ha/bohr
bands at k=0: [-0.82399 -0.40332  0.15642] Ha; max discriminant 2.7421 at E=-0.1676 Ha; kappa*a=1.6668
decay per cell: g(R,R) R=4..9 1.813; R=2..5: g(R,R) 1.966, g(0,R) 3.661
long-range g_AA(0,5)=-1.467e-04, g_AA(0,10)=-1.789e-05 Ha/bohr, power 3.036
q=0 atom A: g_nn=[-0.117191  0.096991], d eps/d tau=[-0.117191  0.096991] Ha/bohr
q=0 atom B: g_nn=[ 0.117191 -0.096991], d eps/d tau=[ 0.117191 -0.096991] Ha/bohr
sum rule: |sum g_12|=0.107875, |(e1-e2)p12|=0.107875 Ha/bohr
worked example: 8x8 grid, k=0.17, q=0.29 (2pi/a); matrices in order 11 12 21 22
H(R=0) Ha: -0.73067 -0.14101 -0.14101 -0.53926
H(R=1) Ha: +0.00809 -0.00322 -0.03905 +0.01186
H(R=2) Ha: +0.00046 -0.00024 -0.00145 +0.00076
g(0,0) Ha/bohr A: +0.04282 -0.19204 -0.19204 -0.06819 | B: +0.04732 +0.12615 +0.12615 -0.02388
g(1,0) Ha/bohr A: +0.01659 -0.01081 +0.00326 -0.00188 | B: -0.00219 +0.00171 -0.03212 +0.01658
g(1,1) Ha/bohr A: -0.01665 -0.00140 +0.05510 +0.00324 | B: +0.00098 +0.00586 -0.00308 -0.01677
g(0,1) Ha/bohr A: +0.00019 -0.00089 -0.00089 +0.00405 | B: +0.00000 -0.00001 -0.00001 +0.00007
g(0,-1) Ha/bohr A: -0.00009 +0.00004 +0.00004 -0.00002 | B: -0.00210 +0.00065 +0.00065 -0.00016
g(2,2) Ha/bohr A: -0.00154 -0.00019 +0.00405 +0.00050 | B: +0.00008 +0.00066 -0.00022 -0.00171
g(4,4) Ha/bohr A: +0.00000 -0.00000 +0.00004 +0.00001 | B: -0.00001 -0.00002 +0.00000 -0.00000
gW A interp Ha/bohr: +0.0428+0.0251i -0.1742-0.0640i -0.2319+0.0176i -0.0695-0.0001i
gW A direct Ha/bohr: +0.0428+0.0251i -0.1742-0.0639i -0.2318+0.0176i -0.0695-0.0001i
gW B interp Ha/bohr: +0.0483-0.0004i +0.1497+0.0121i +0.1158-0.0372i -0.0238+0.0253i
gW B direct Ha/bohr: +0.0483-0.0004i +0.1497+0.0121i +0.1158-0.0371i -0.0238+0.0252i
eps(k) Ha interp -0.81645 -0.43583, direct -0.81645 -0.43582
eps(k+q) Ha interp -0.79070 -0.51589, direct -0.79070 -0.51589
V(k): +0.8693+0.0000i +0.4943+0.0000i +0.4845+0.0980i -0.8521-0.1723i
V(k+q): +0.9143+0.0000i +0.4051+0.0000i +0.4037+0.0334i -0.9111-0.0754i
band basis A Ha/bohr: -0.1321-0.0127i +0.1233+0.0989i +0.1971-0.0361i +0.1131+0.0162i
band basis B Ha/bohr: +0.1378+0.0065i -0.0611-0.0504i -0.0313+0.0351i -0.1130+0.0241i
omega Ha: 1.04165e-03 2.40255e-03; e (rows atom, columns mode): +0.5947+0.0000i +0.8039+0.0000i +0.7035+0.3891i -0.5204-0.2878i
1/sqrt(2 M omega) bohr (rows atom): +0.11474 +0.07555 +0.09369 +0.06169
|g| acoustic 1e-3 Ha interp: +4.58637 +6.34071 +10.18961 +1.55524; direct: +4.58609 +6.33988 +10.18851 +1.55776
|g| acoustic meV interp: [124.8  172.54 277.27  42.32]; direct: [124.79 172.52 277.24  42.39]
|g| optical 1e-3 Ha interp: +12.79940 +12.20857 +13.88019 +11.15088; direct: +12.79872 +12.20318 +13.87644 +11.15041
|g| optical meV interp: [348.29 332.21 377.7  303.43]; direct: [348.27 332.07 377.6  303.42]
largest deviation of |g| on 8x8 grid: 5.39e-06 Ha
verified
```
